# Magnetic damping of melt flow and dopant dispersion in shallow layers: verification in Python

```python
"""Level, shallow melt layer of uniform depth, horizontal temperature gradient,
strong vertical field B.
Result under test: core velocity u = -S z, S = rho g beta G/(sigma B^2), and
D_eff/D - 1 = (S h^2/D)^2/120 for Ha = B h sqrt(sigma/mu) >> 1.
Thus velocity ~ B^-2 and convective excess ~ B^-4, provided that cross currents
close without side jets (unbounded layer, ring, or ideally conducting sides).
h: depth; z: height from mid-depth; D: molecular dopant diffusivity; mu: viscosity;
sigma: conductivity; beta: thermal expansion; G: temperature gradient.
Scaled velocity v = u/V with V = rho g beta G h^3/mu; scaled lengths use h.
D_eff: apparent diffusivity for dopant variations along the melt that are long
enough for mixing over the whole cross-section.
"""
import numpy as np
from scipy import constants
from scipy.interpolate import barycentric_interpolate


def cheb(n, low, high):
    """Collocation nodes (high to low), derivative matrix, quadrature weights."""
    k = np.arange(n + 1)
    x = np.cos(np.pi * k / n)
    c = np.ones(n + 1)
    c[0] = c[-1] = 2
    c *= (-1.0) ** k
    d = np.outer(c, 1 / c) / (x[:, None] - x[None, :] + np.eye(n + 1))
    d -= np.diag(d.sum(axis=1))
    moments = np.zeros(n + 1)
    moments[::2] = 2 / (1 - k[::2] ** 2.0)
    w = np.linalg.solve(np.polynomial.chebyshev.chebvander(x, n).T, moments)
    half = (high - low) / 2
    return low + half * (x + 1), d / half, w * half


def velocity_formula(z, ha):
    return (np.sinh(ha * z) / (2 * np.sinh(ha / 2)) - z) / ha**2


def excess_factor(ha):
    """Closed form of Ha^4 times the mean squared scaled stream function."""
    c = 1 / np.tanh(ha / 2)
    return (1 / 120 - c / (12 * ha) + (3 * c**2 - 1) / (8 * ha**2)
            + c / (4 * ha**3) - 2 / ha**4)


def solve_layer(ha, surface_stress=None):
    """Numerical flow and dispersion; surface_stress=None means a rigid top."""
    z, d, w = cheb(120, -0.5, 0.5)
    one = np.eye(len(z))
    op = d @ d - ha**2 * one
    rhs = np.column_stack([z, np.ones(len(z))])
    op[-1], rhs[-1] = one[-1], 0
    op[0], rhs[0] = one[0], 0
    if surface_stress is not None:
        op[0], rhs[0] = d[0], [-surface_stress, 0]
    s = np.linalg.solve(op, rhs)
    v = s[:, 0] - (w @ s[:, 0]) / (w @ s[:, 1]) * s[:, 1]
    lap = d @ d
    source = v.copy()
    lap[0], source[0] = d[0], 0
    lap[-1], source[-1] = one[-1], 0
    conc = np.linalg.solve(lap, source)
    return z, v, -(w @ (v * conc))


class Section:
    """Quarter cross-section: v odd in z and even in y, potential odd in both."""
    def __init__(self, width, ny, nz):
        self.y, dy, wy = cheb(ny, 0, width / 2)
        self.z, dz, wz = cheb(nz, 0, 0.5)
        iy, iz = np.eye(ny + 1), np.eye(nz + 1)
        self.lap = np.kron(dy @ dy, iz) + np.kron(iy, dz @ dz)
        self.gy, self.gz = np.kron(dy, iz), np.kron(iy, dz)
        self.one = np.eye(self.lap.shape[0])
        self.weight = np.outer(wy, wz).ravel()
        self.weight /= self.weight.sum()
        i, j = [a.ravel() for a in np.indices((ny + 1, nz + 1))]
        self.side, self.centre = i == 0, i == ny
        self.top, self.middle = j == 0, j == nz
        self.shape = (ny + 1, nz + 1)
        self.height = np.tile(self.z, ny + 1)

    def flow(self, ha, insulating):
        n = len(self.height)
        zero = np.zeros((n, n))
        upper = np.hstack([self.lap - ha**2 * self.one, -ha**2 * self.gy])
        lower = np.hstack([self.gy, self.lap])
        rhs_v, rhs_p = self.height.copy(), np.zeros(n)
        only_v_gy = np.hstack([self.gy, zero])
        only_v = np.hstack([self.one, zero])
        only_p = np.hstack([zero, self.one])
        upper[self.centre] = only_v_gy[self.centre]
        wall = self.side | self.top | self.middle
        upper[wall] = only_v[wall]
        rhs_v[self.centre | wall] = 0
        lower[self.top] = np.hstack([zero, self.gz])[self.top]
        side_rows = np.hstack([zero, self.gy]) if insulating else only_p
        lower[self.side] = side_rows[self.side]
        fixed = self.centre | self.middle
        lower[fixed] = only_p[fixed]
        answer = np.linalg.solve(np.vstack([upper, lower]),
                                 np.concatenate([rhs_v, rhs_p]))
        return answer[:n]

    def excess(self, v):
        lap, rhs = self.lap.copy(), v.copy()
        lap[self.top] = self.gz[self.top]
        sides = self.side | self.centre
        lap[sides] = self.gy[sides]
        lap[self.middle] = self.one[self.middle]
        rhs[self.top | sides | self.middle] = 0
        return -(self.weight @ (v * np.linalg.solve(lap, rhs)))

    def peak(self, v):
        j = np.argmin(abs(self.z - 0.25))
        fine = np.linspace(self.y[0] - 0.5, self.y[0], 400)
        row = v.reshape(self.shape)[:, j]
        return np.max(abs(barycentric_interpolate(self.y, row, fine)))


# Round model inputs, SI units
rho, mu, sigma, beta = 5500.0, 8e-4, 1e6, 1e-4
D, alpha, G, h = 1e-8, 1.8e-5, 1000.0, 5e-3
width, length, growth = 30e-3, 100e-3, 5e-7
tension_slope, dopant_fraction = 1e-4, 1e-5
fields = np.array([0.5, 1.0, 2.0])
drive = rho * constants.g * beta * G
V = drive * h**3 / mu
scale = (V * h / D) ** 2
hartmann = fields * h * np.sqrt(sigma / mu)
shear = drive / (sigma * fields**2)
limit_excess = (shear * h**2 / D) ** 2 / 120
full_excess = scale * np.array([excess_factor(a) / a**4 for a in hartmann])

# Velocity and dispersion formulas against numerical boundary-value solutions
for a in [5.0, *hartmann]:
    z, v, e = solve_layer(a)
    exact_v = velocity_formula(z, a)
    assert np.max(abs(v - exact_v)) < 1e-5 * np.max(abs(exact_v))
    assert abs(e * a**4 / excess_factor(a) - 1) < 1e-5
assert abs(solve_layer(0.0)[2] * 362880 - 1) < 1e-5

# Decay rate of a long concentration wave, without using the cell problem
q, wq = np.polynomial.legendre.leggauss(300)
q, wq = q / 2, wq / 2
modes = np.arange(60)
basis = np.sqrt(2) * np.cos(np.pi * modes[:, None] * (q + 0.5))
basis[0] = 1
wave = 0.01
wave_excess = []
for a, expected in zip(hartmann, full_excess):
    speed = V * h / D * velocity_formula(q, a)
    matrix = (-np.diag((np.pi * modes) ** 2 + wave**2)
              - 1j * wave * (basis * (speed * wq)) @ basis.T)
    slow = np.max(np.linalg.eigvals(matrix).real)
    wave_excess.append(-slow / wave**2 - 1)
    assert abs((1 + wave_excess[-1]) / (1 + expected) - 1) < 2e-3

# Strong-field exponents from numerical flows; first finite-field correction
ha_a, ha_b = hartmann[-1], 2 * hartmann[-1]
z, va, ea = solve_layer(ha_a)
_, vb, eb = solve_layer(ha_b)
quarter = np.argmin(abs(z - 0.25))
slope_v = np.log2(vb[quarter] / va[quarter])
slope_e = np.log2(eb / ea)
assert abs(slope_v + 2) < 1e-3
assert abs(slope_e + 4) < 0.04
assert abs((1 - 120 * eb * ha_b**4) * ha_b / 10 - 1) < 0.03

# Open surface with thermocapillary stress
m = tension_slope * G / (drive * h**2)
open_factor = 1 / 120 + m / 12 + m**2 / 3
for stress in (0.0, m):
    target = 1 / 120 + stress / 12 + stress**2 / 3
    assert abs(solve_layer(ha_b, stress)[2] * ha_b**4 / target - 1) < 0.04
open_slope = np.log2(solve_layer(ha_b, m)[2] / solve_layer(ha_a, m)[2])
assert abs(open_slope + 4) < 0.05

# Finite width: ideally conducting and insulating side walls
section = Section(width / h, 36, 34)
conducting, insulating, jet_speed, jet_excess = [], [], [], []
for a in hartmann[1:]:
    vc = section.flow(a, False)
    vi = section.flow(a, True)
    j = np.argmin(abs(section.z - 0.25))
    for v in (vc, vi):
        core = v.reshape(section.shape)[-1, j]
        assert abs(core / (-section.z[j] / a**2) - 1) < 0.03
    conducting.append(scale * section.excess(vc))
    insulating.append(scale * section.excess(vi))
    jet_speed.append(V * section.peak(vi - vc))
    jet_excess.append(scale * section.excess(vi - vc))
slope_c = np.log2(conducting[1] / conducting[0])
slope_i = np.log2(insulating[1] / insulating[0])
slope_jet = np.log2(jet_speed[1] / jet_speed[0])
slope_jet_e = np.log2(jet_excess[1] / jet_excess[0])
assert np.all(abs(np.array(conducting) / full_excess[1:] - 1) < 0.12)
assert abs(slope_c + 4) < 0.1
assert insulating[0] > 1.2 * conducting[0]
assert insulating[1] / conducting[1] > insulating[0] / conducting[0]
assert abs(slope_jet + 1) < 0.15 and abs(slope_jet_e + 3) < 0.3
coarse = Section(width / h, 30, 28)
coarse_excess = scale * coarse.excess(coarse.flow(hartmann[1], True))
mesh_shift = abs(coarse_excess / insulating[0] - 1)
assert mesh_shift < 0.02

equal_field = (drive * h**2 / (sigma * D * np.sqrt(120))) ** 0.5
mix_time = h**2 / (np.pi**2 * D)
print(f"density {rho:.0f} kg/m3; viscosity {mu*1e3:.2f} mPa s")
print(f"conductivity {sigma:.1e} S/m; expansion {beta:.1e} 1/K")
print(f"dopant D {D*1e4:.1e} cm2/s; heat diffusivity {alpha*1e4:.2f} cm2/s")
print(f"gradient {G/100:.1f} K/cm; depth {h*1e3:.1f} mm; width {width*1e3:.0f} mm")
print(f"melt length {length*1e3:.0f} mm; growth rate {growth*1e6:.2f} um/s")
print(f"buoyancy gradient rho g beta G {drive:.1f} N/m4")
print(f"velocity scale V {V:.4f} m/s; V h/D {V*h/D:.4e}")
for i, b in enumerate(fields):
    print(f"B {b:.1f} T: Ha {hartmann[i]:.1f}; shear S {shear[i]:.5f} 1/s")
    print(f"  core speed at z=h/4 {shear[i]*h/4*1e6:.3f} um/s")
    print(f"  excess/D: limit {limit_excess[i]:.4f}, full {full_excess[i]:.4f}")
    print(f"  excess/D from wave decay {wave_excess[i]:.4f}")
    print(f"  D_eff {D*(1+full_excess[i])*1e4:.4e} cm2/s")
    print(f"  mixing distance {shear[i]*h/2*mix_time*1e3:.3f} mm")
    print(f"  front length D_eff/R {D*(1+full_excess[i])/growth*1e3:.1f} mm")
print(f"field for equal convective and molecular parts (limit) {equal_field:.3f} T")
print(f"exponents {fields[-1]:.0f} to {2*fields[-1]:.0f} T: "
      f"speed {slope_v:.4f}, excess {slope_e:.4f}")
print(f"vertical mixing time {mix_time:.1f} s; growth time {length/growth:.2e} s")
for i, b in enumerate(fields[1:]):
    print(f"{b:.0f} T sides, excess/D: conducting {conducting[i]:.4f}, "
          f"insulating {insulating[i]:.4f}")
    print(f"  side-jet speed {jet_speed[i]*1e6:.2f} um/s; "
          f"jet-only excess/D {jet_excess[i]:.4f}")
print(f"1 to 2 T excess exponents: conducting {slope_c:.3f}, insulating {slope_i:.3f}")
print(f"1 to 2 T jet exponents: speed {slope_jet:.3f}, excess {slope_jet_e:.3f}")
print(f"insulating-side mesh shift at 1 T {mesh_shift*100:.4f} percent")
print(f"surface-tension slope size {tension_slope*1e3:.2f} mN/(m K); m {m:.4f}")
print(f"open/covered excess ratio, strong field {120*open_factor:.2f}")
print(f"open-surface excess exponent, 2 to 4 T {open_slope:.4f}")
u_max = shear[0] * h / 2
print(f"0.5 T covered melt, inertia/magnetic drag for turning length h {rho*u_max/(sigma*fields[0]**2*h):.2e}")
print(f"0.5 T covered melt, thermal Peclet number {u_max*h/alpha:.2e}")
print(f"0.5 T covered melt, magnetic Reynolds number {constants.mu_0*sigma*u_max*h:.2e}")
print(f"dopant mass-fraction change along melt {dopant_fraction:.1e}")
print("dopant/thermal buoyancy, unit density coefficient "
      f"{dopant_fraction/length/(beta*G):.2e}")
print(f"relative density change along melt {beta*G*length*100:.2f} percent")
print("all good")
```

It prints:

```
density 5500 kg/m3; viscosity 0.80 mPa s
conductivity 1.0e+06 S/m; expansion 1.0e-04 1/K
dopant D 1.0e-04 cm2/s; heat diffusivity 0.18 cm2/s
gradient 10.0 K/cm; depth 5.0 mm; width 30 mm
melt length 100 mm; growth rate 0.50 um/s
buoyancy gradient rho g beta G 5393.7 N/m4
velocity scale V 0.8428 m/s; V h/D 4.2138e+05
B 0.5 T: Ha 88.4; shear S 0.02157 1/s
  core speed at z=h/4 26.968 um/s
  excess/D: limit 24.2430, full 21.5942
  excess/D from wave decay 21.5983
  D_eff 2.2594e-03 cm2/s
  mixing distance 13.662 mm
  front length D_eff/R 451.9 mm
B 1.0 T: Ha 176.8; shear S 0.00539 1/s
  core speed at z=h/4 6.742 um/s
  excess/D: limit 1.5152, full 1.4309
  excess/D from wave decay 1.4310
  D_eff 2.4309e-04 cm2/s
  mixing distance 3.416 mm
  front length D_eff/R 48.6 mm
B 2.0 T: Ha 353.6; shear S 0.00135 1/s
  core speed at z=h/4 1.686 um/s
  excess/D: limit 0.0947, full 0.0920
  excess/D from wave decay 0.0920
  D_eff 1.0920e-04 cm2/s
  mixing distance 0.854 mm
  front length D_eff/R 21.8 mm
field for equal convective and molecular parts (limit) 1.109 T
exponents 2 to 4 T: speed -2.0000, excess -3.9794
vertical mixing time 253.3 s; growth time 2.00e+05 s
1 T sides, excess/D: conducting 1.4298, insulating 4.5454
  side-jet speed 103.13 um/s; jet-only excess/D 1.8889
2 T sides, excess/D: conducting 0.0920, insulating 0.4819
  side-jet speed 52.84 um/s; jet-only excess/D 0.2753
1 to 2 T excess exponents: conducting -3.958, insulating -3.238
1 to 2 T jet exponents: speed -0.965, excess -2.779
insulating-side mesh shift at 1 T 0.0009 percent
surface-tension slope size 0.10 mN/(m K); m 0.7416
open/covered excess ratio, strong field 30.42
open-surface excess exponent, 2 to 4 T -3.9899
0.5 T covered melt, inertia/magnetic drag for turning length h 2.37e-04
0.5 T covered melt, thermal Peclet number 1.50e-02
0.5 T covered melt, magnetic Reynolds number 3.39e-07
dopant mass-fraction change along melt 1.0e-05
dopant/thermal buoyancy, unit density coefficient 1.00e-03
relative density change along melt 1.00 percent
all good
```
